WEISS FERROMAGNET: CURIE TEMPERATURE, CRITICAL MAGNETISATION AND SPECIFIC-HEAT JUMP

STATEMENT

Identical spins S (S = 1/2, 1, 3/2, …) sit on a lattice where each has z neighbours. Each neighbouring pair, counted once, contributes the exchange energy −2J S_i·S_j with J > 0. No external field acts. Let m = ⟨S^z⟩/S be the reduced magnetisation along the ordering axis, and write t = T/Tc and D = S² + (S+1)². In molecular-field theory:

(a) The magnetisation obeys m = B_S(x) with x = 3S Tc m/((S+1)T), where B_S is the Brillouin function, and the Curie temperature is given by
kB Tc = 2zJS(S+1)/3.
For T ≥ Tc the equilibrium state has m = 0. For 0 < T < Tc it has one positive value of m, together with its mirror image −m.

(b) Just below Tc, to leading order in 1 − t,
m² = 10(S+1)²(1 − t)/(3D).

(c) On cooling through Tc the specific heat per spin jumps upwards by
ΔC = 5kB S(S+1)/D.

(d) As T → 0, to leading order,
1 − m = (1/S) exp[−3Tc/((S+1)T)].

(e) For moments of size gμB S, the molecular field is
B_m = 2zJS m/(gμB) = 3kB Tc m/((S+1)gμB).

PREMISES AND CONVENTIONS

The spin operators are dimensionless, so S^z has the eigenvalues M = −S, −S+1, …, S. J and the lattice are independent of temperature, and the specific heat is that of the exchange energy.

The molecular-field premise is that the spins are statistically independent and share one distribution. The probability of the value M on a site is

p_M = exp(xM/S)/Z, Z = Σ_M exp(xM/S).

The number x is chosen to minimise the free energy. Reversing the axis changes x into −x and leaves the free energy unchanged, so x ≥ 0 suffices.

PROOF OF (a)

Step 1: the Brillouin function. Z is a geometric sum of 2S+1 terms. With a = (2S+1)/(2S) and b = 1/(2S),

Z = sinh(ax)/sinh(bx).

Differentiating ln Z with respect to x gives the mean of M/S, which is m:

m = B_S(x) = a coth(ax) − b coth(bx).

A second differentiation gives the variance of M/S. Since M takes at least two values with non-zero probability, m′(x) > 0.

Step 2: the free energy. The distribution is diagonal in S^z, so the means of S^x and S^y vanish. Independence then gives ⟨S_i·S_j⟩ = S²m² for each pair. There are z/2 pairs per spin, because each pair is shared by two spins. The energy per spin is therefore

e = −(z/2)·2J·S²m² = −zJS²m².

The entropy per spin is −kB Σ p_M ln p_M = kB(ln Z − xm). Hence the free energy per spin is

f = −zJS²m² − kB T(ln Z − xm).

Step 3: the minimum. Since d(ln Z)/dx = m, the derivative of the entropy bracket is m − m − xm′ = −xm′, and

df/dx = m′(x)[kB T x − 2zJS² B_S(x)].

The sign of df/dx is the sign of the square bracket. To find it, the ratio B_S(x)/x is needed.

Step 4: B_S(x)/x decreases for x > 0. Differentiating B_S twice gives

B_S″(x) = (2/x³)[h(ax) − h(bx)], h(y) = y³ cosh y/sinh³ y.

With u = 2y, the logarithmic derivative of h is

h′(y)/h(y) = −2[u(2 + cosh u) − 3 sinh u]/(u sinh u).

In the power series of the square bracket, the coefficient of u^(2n+1) is (2n−2)/(2n+1)! for n ≥ 1, and the coefficient of u is 2 + 1 − 3 = 0. The coefficient for n = 1 also vanishes, and those for n ≥ 2 are positive. The bracket is thus positive for u > 0, and h decreases. Because a > b, B_S″ < 0 for x > 0.

The derivative of B_S/x is (xB_S′ − B_S)/x². Its numerator vanishes at x = 0 and has the derivative xB_S″ < 0, so it is negative for x > 0. Thus B_S/x decreases.

Step 5: the limits of the ratio. The expansion coth y = 1/y + y/3 − y³/45 + … gives

B_S(x) = c₁x − c₃x³ + …, c₁ = (a² − b²)/3, c₃ = (a⁴ − b⁴)/45.

Here a² − b² = (S+1)/S and a² + b² = D/(2S²), so

c₁ = (S+1)/(3S), c₃ = (S+1)D/(90S³).

As x → 0 the ratio B_S/x tends to c₁. As x → ∞, B_S tends to a − b = 1 and the ratio tends to 0.

Step 6: the Curie temperature. Define Tc by kB Tc = 2zJS²c₁ = 2zJS(S+1)/3. The square bracket of Step 3 becomes

kB x[T − Tc r(x)], r(x) = B_S(x)/(c₁x),

where r falls continuously from 1 to 0 as x runs from 0 to ∞.

If T ≥ Tc, this is positive for all x > 0. The free energy rises with x, and its minimum lies at x = 0, where m = 0.

If 0 < T < Tc, there is one x > 0 at which r(x) = t. The free energy falls before this point and rises after it, so the point is the minimum. The condition r(x) = t reads m = c₁xt, or

x = m/(c₁t) = 3S Tc m/((S+1)T).

Together with m = B_S(x), this proves (a).

PROOF OF (b)

Below Tc the equilibrium state is described by x as a parameter:

t = r(x), m = B_S(x).

Since r is continuous and decreasing with r(0) = 1, the limit t → 1 from below is the limit x → 0. The series of Step 5 gives

1 − t = (c₃/c₁)x² + O(x⁴), m² = c₁²x² + O(x⁴).

Dividing the second by the first,

m²/(1 − t) → c₁³/c₃ = [(S+1)³/(27S³)]·[90S³/((S+1)D)] = 10(S+1)²/(3D).

This is (b). The magnetisation goes to zero continuously, as the square root of Tc − T.

PROOF OF (c)

Above Tc, m = 0 and e = 0, so C = 0. Below Tc,

C = de/dT = −zJS² d(m²)/dT.

The derivative follows from the same parametric form:

d(m²)/dt = [d(m²)/dx]/[dt/dx] = [2c₁²x + O(x³)]/[−2(c₃/c₁)x + O(x³)] → −c₁³/c₃.

The definition of Tc gives zJS² = 3kB Tc S/(2(S+1)). Therefore, as T → Tc from below,

C → [3kB S/(2(S+1))]·[10(S+1)²/(3D)] = 5kB S(S+1)/D.

The value above Tc is zero, so this limit is the jump ΔC. The energy e is continuous at Tc, so there is no latent heat.

PROOF OF (d)

As t → 0, the condition r(x) = t sends x to infinity. Using coth y = 1 + 2e^(−2y)/(1 − e^(−2y)) in both terms of B_S, and a − b = 1,

B_S(x) = 1 − (1/S)e^(−x/S)/(1 − e^(−x/S)) + 2a e^(−2ax)/(1 − e^(−2ax)).

Since 2ax = 2x + x/S, the last term is smaller than the second by a factor of order e^(−2x). Hence, to leading order,

1 − m = (1/S)e^(−x/S).

The exponent still contains m:

x/S = 3m/((S+1)t) = 3/((S+1)t) − 3(1 − m)/((S+1)t).

From t = m/(c₁x), the last term equals (1 − m)x/(Sm). This tends to zero, because 1 − m falls as e^(−x/S) while x grows linearly. Setting m = 1 in the exponent therefore leaves the leading term unchanged, which proves (d).

PROOF OF (e)

Let the moment of a spin be −gμB S with g > 0, and let the z axis point opposite to the magnetisation, so that ⟨S^z⟩ ≥ 0. A field of magnitude B_m along the magnetisation points along −z. It gives the spin the Zeeman energy −gμB B_m S^z and, at temperature T, the Boltzmann weights exp(gμB B_m M/(kB T)).

These coincide with the weights exp(xM/S) if gμB B_m S = kB T x. At equilibrium kB T x = 2zJS²m, so

B_m = 2zJS m/(gμB).

Inserting 2zJS = 3kB Tc/(S+1) gives the second form in (e). The molecular field is thus the field that would produce the same populations in a single spin without exchange.

CONSEQUENCES

Dependence on S. Since D = 2S(S+1) + 1, the jump can be written

ΔC = (5kB/2)(1 − 1/D).

It grows with S, from 3kB/2 at S = 1/2 towards 5kB/2 as S → ∞. The coefficient of 1 − t in m² goes from 3 to 5/3 between the same limits.

Entropy. At equilibrium de/dx = −2zJS²mm′ = −kB T xm′, which is T times the x-derivative of the entropy per spin. Hence C/T is the temperature derivative of the entropy. The entropy is kB ln(2S+1) at x = 0 and tends to zero as x → ∞. The area under C/T from T = 0 to Tc is therefore kB ln(2S+1).

NUMERICAL ILLUSTRATION: THE MOLECULAR FIELD FOR BODY-CENTRED CUBIC IRON

Iron is represented by a model of localised spins with assumed S = 1 and assumed g = 2, coupled to the z = 8 nearest neighbours of the body-centred cubic lattice. The Curie temperature is set to the compiled value Tc = 1043 K (Brännvall 2024). The results below belong to this model.

Exchange constant. Solving (a) for J,

J = 3kB Tc/(2zS(S+1)) = 8.43 meV.

Molecular field at full magnetisation. Setting m = 1 in (e),

B_m = 3kB Tc/((S+1)gμB) = 1165 T.

The corresponding spacing between adjacent Zeeman levels is gμB B_m = 135 meV.

Molecular field at 300 K. Solving m = B_S(x) numerically gives m = 0.9944, and hence B_m = 1158 T. The deficit 1 − m is 0.00563, while the leading low-temperature law (d) gives 0.00543.

Specific-heat jump. For S = 1, D = 5 and ΔC = 2kB per spin, or 16.6 J/(mol K) per mole of spins.